# Symmetry, accuracy and cost of shifted Monkhorst-Pack grids in hexagonal cells: a program that tests the result

```python
# Result under test: on a hexagonal lattice (a1,a2 at 120 deg) the k grid x=(m+s)/q,
# x_i = k.a_i/2pi, keeps sixfold symmetry only for s=0; the even Monkhorst-Pack grid has
# s=(1/2,1/2), gives unequal bond orders and a spurious force, has scalar error about -1/3
# of the Gamma grid at equal q where the first star of aliased coefficients dominates (not
# so for a small gap at practical q), but needs q(q+2)/4 irreducible points.
# Model: gapped honeycomb, hopping t, on-site +-Delta, lattice constant a,
# t(d)=t*exp(-beta(d-d0)); U = band energy per cell, p_j = spin-summed bond order of bond j.
import numpy as np, itertools, mpmath as mp
from fractions import Fraction as Fr
from math import gcd
from scipy.constants import physical_constants as pc

t, Delta, a, beta = 0.1, 0.1, 5.0, 1.0
A_hex = a*np.array([[1, 0], [-0.5, np.sqrt(3)/2]])
A_sq = np.eye(2)

def int_matrix(A, R):
    M = A @ R @ np.linalg.inv(A)
    assert np.allclose(M, np.round(M), atol=1e-12)
    return np.round(M).astype(int).tolist()
def rot(n, k=1):
    c, s = np.cos(2*np.pi*k/n), np.sin(2*np.pi*k/n)
    return np.array([[c, -s], [s, c]])
def group(A, n):
    return [int_matrix(A, rot(n, k) @ m) for k in range(n) for m in (np.eye(2), np.diag([1., -1.]))]
def act(M, x):
    return tuple(sum(Mi*xi for Mi, xi in zip(row, x)) % 1 for row in M)
def grid(qs, s):
    return {tuple(((m+si)/Fr(q)) % 1 for m, si, q in zip(ms, s, qs))
            for ms in itertools.product(*[range(q) for q in qs])}
def invariant(g, M):
    return all(act(M, x) in g for x in g)
def n_irr(g, G):
    return len({min(act(M, x) for M in G) for x in g})

G_hex, G_sq = group(A_hex, 6), group(A_sq, 4)
h2, h3, zero = Fr(1, 2), Fr(1, 3), Fr(0)
GAM, HALF, THIRD = (zero, zero), (h2, h2), (h3, h3)
print(f"t = {t} Ha, Delta = {Delta} Ha, a = {a} bohr, beta = {beta} 1/bohr")

for q in range(2, 10):   # Monkhorst-Pack rule: parity decides the shift
    u = [Fr(2*r-q-1, 2*q) % 1 for r in range(1, q+1)]
    assert set(itertools.product(u, u)) == grid((q, q), HALF if q % 2 == 0 else GAM)
mesh = [Fr(i, 12) for i in range(12)]
cases = [("hex C6", A_hex, 6, {GAM}), ("hex C3", A_hex, 3, {GAM, THIRD, (2*h3, 2*h3)}),
         ("hex C2", A_hex, 2, set(itertools.product((zero, h2), repeat=2))),
         ("square C4", A_sq, 4, {GAM, HALF})]
for name, A, n, expected in cases:
    M = int_matrix(A, rot(n))
    found = {s for s in itertools.product(mesh, mesh) if invariant(grid((4, 4), s), M)}
    assert found == expected and len(found) == round(2-2*np.cos(2*np.pi/n))
    print(f"{name}: matrix {M}, invariant shifts {len(found)}")
C6 = int_matrix(A_hex, rot(6))
assert not invariant(grid((4, 6), GAM), C6)
gens3 = [[M[0]+[0], M[1]+[0], [0, 0, z]] for M in (C6, G_hex[1]) for z in (1, -1)]
ok3 = {s for s in itertools.product(mesh, repeat=3)
       if all(invariant(grid((2, 2, 2), s), M) for M in gens3)}
assert ok3 == {(zero,)*3, (zero, zero, h2)}
print("6/mmm invariant shifts:", sorted(tuple(str(v) for v in s) for s in ok3))
kept = [sum(invariant(grid((4, 4), s), M) for M in G_hex) for s in (GAM, HALF, THIRD)]
assert kept == [12, 4, 6]
print("operations kept of 12 (Gamma, half, third):", kept)
images = {act(M, x) for M in G_hex for x in grid((4, 4), HALF)}
assert images == grid((8, 8), GAM) - grid((4, 4), GAM)
print("points in symmetrised half-shifted 4x4 grid:", len(images))

N_gam = {q: n_irr(grid((q, q), GAM), G_hex) for q in range(1, 19)}
N_half = {q: n_irr(grid((q, q), HALF), G_hex) for q in range(2, 13, 2)}
for q, n in N_gam.items():
    assert 12*n == q*q + 6*q + gcd(2, q)**2 + 2*gcd(3, q) + 2
for q, n in N_half.items():
    assert 4*n == q*(q+2)
nsq = [n_irr(grid((4, 4), s), G_sq) for s in (GAM, HALF)]
assert nsq[1] < nsq[0] and N_half[4] > N_gam[4]
print("irreducible points q=4, square (Gamma, half):", nsq)
print("irreducible points q=4, hex (Gamma, half, third):",
      [N_gam[4], N_half[4], n_irr(grid((4, 4), THIRD), G_hex)])
def star_sum(G, s):
    star = {tuple(M[0]) for M in G}
    return sum(np.cos(2*np.pi*float(n[0]*s[0]+n[1]*s[1])) for n in star)
stars = [round(star_sum(G_hex, s)) for s in (GAM, HALF, THIRD)]
assert stars == [6, -2, -3]
print("first-star sums hex:", stars, " square:", [round(star_sum(G_sq, s)) for s in (GAM, HALF)])

cells = np.array([[0, 0], [-1, 0], [-1, -1]])
bonds = (np.array([2/3, 1/3]) + cells) @ A_hex
d0 = a/np.sqrt(3); unit = bonds/d0; area = abs(np.linalg.det(A_hex))
def integrands(x):
    e = np.exp(2j*np.pi*x @ cells.T); f = e.sum(-1)
    eps = np.sqrt(Delta**2 + t*t*abs(f)**2)
    return -2*eps, t*np.real(np.conj(f)[..., None]*e)/eps[..., None]
def points(q, s):
    return np.array(sorted(grid((q, q), s)), dtype=float)
def U_grid(q, s): return integrands(points(q, s))[0].mean()
def p_grid(q, s): return integrands(points(q, s))[1].mean(0)

xg, wg = np.polynomial.legendre.leggauss(128); xg, wg = (xg+1)/2, wg/2
X = np.stack(np.meshgrid(xg, xg, indexing="ij"), -1); W = np.outer(wg, wg)
Ug, Pg = integrands(X)
def coef(g, n): return (W*g*np.cos(2*np.pi*(n[0]*X[..., 0]+n[1]*X[..., 1]))).sum()
U_exact = coef(Ug, (0, 0)); p_exact = coef(Pg[..., 0], (0, 0))

mp.mp.dps = 40; NP = 256   # second coordinate integrated by the elliptic integral E
def line_mean(x):
    Aa, B = (mp.mpf(Delta)/t)**2 + 3 + 2*mp.cos(x), 4*abs(mp.cos(x/2))
    return 2/mp.pi*mp.sqrt(Aa+B)*mp.ellipe(2*B/(Aa+B))
vals = [line_mean(2*mp.pi*j/NP) for j in range(NP)]
def c_line(n): return mp.fsum(v*mp.cos(2*mp.pi*j*n/NP) for j, v in enumerate(vals))/NP
assert abs(-2*t*float(c_line(0)) - U_exact) < 1e-13
d = [n*n*c_line(n) for n in (39, 40, 41, 42)]
den = d[1]**2 - d[0]*d[2]; r = mp.sqrt((d[2]**2 - d[1]*d[3])/den)
gam_num = float(-mp.log(r)); th_num = float(mp.acos((d[1]*d[2]-d[0]*d[3])/den/(2*r)))
x0 = 2*np.arccos((1+1j*Delta/t)/2)
assert abs(gam_num-abs(x0.imag)) < 0.01 and abs(th_num-x0.real) < 0.01  # O(1/n^2) corrections
print(f"d0 = {d0:.4f} bohr, cell area = {area:.4f} bohr^2")
print(f"exact U = {U_exact:.10f} Ha, exact bond order = {p_exact:.6f}")
print(f"gamma per cell: branch point {abs(x0.imag):.4f}, coefficients {gam_num:.4f}")
print(f"theta (rad per cell): branch point {x0.real:.4f}, coefficients {th_num:.4f}")

def supercell(q, s):   # real-space twisted supercell, direct diagonalisation
    N = q*q; H = np.diag([Delta]*N + [-Delta]*N).astype(complex); links = []
    for n1, n2, j in itertools.product(range(q), range(q), range(3)):
        w1, m1 = divmod(n1+int(cells[j, 0]), q); w2, m2 = divmod(n2+int(cells[j, 1]), q)
        ph = np.exp(2j*np.pi*float(w1*s[0]+w2*s[1])); iA, iB = n1*q+n2, N+m1*q+m2
        H[iA, iB] += -t*ph; H[iB, iA] += -t*np.conj(ph); links.append((j, iA, iB, ph))
    E, V = np.linalg.eigh(H); occ = V[:, :N]; p = np.zeros(3)
    for j, iA, iB, ph in links:
        p[j] += 2*np.real(np.vdot(occ[iA], occ[iB])*ph)/N
    return 2*E[:N].sum()/N, p
q = 4
for name, s in (("Gamma", GAM), ("half", HALF), ("third", THIRD)):
    Us, ps = supercell(q, s); p = p_grid(q, s)
    assert abs(Us-U_grid(q, s)) < 1e-12 and np.allclose(ps, p, atol=1e-12)
    for g, target in ((Ug, Us), (Pg[..., 1], ps[1])):
        alias = sum(coef(g, (q*n1, q*n2))*np.cos(2*np.pi*float(n1*s[0]+n2*s[1]))
                    for n1 in range(-4, 5) for n2 in range(-4, 5))
        assert abs(alias-target) < 1e-8   # truncation of the aliasing sum
    print(f"q=4 {name}: U error {Us-U_exact:+.4e} Ha, p = {p[0]:.6f} {p[1]:.6f} {p[2]:.6f}")
p = p_grid(q, HALF); split = p[1]-p[0]
assert abs(p[0]-p[2]) < 1e-13 and abs(split) > 1e-3
assert np.ptp(p_grid(q, GAM)) < 1e-13 and np.ptp(p_grid(q, THIRD)) < 1e-13
p_sym = sum(p_grid(q, s) for s in (HALF, (h2, zero), (zero, h2)))/3
assert np.ptp(p_sym) < 1e-13
print(f"q=4 symmetrised half: p = {p_sym[0]:.6f}")
for qq in (4, 8):
    u, u2, w = (coef(Pg[..., j], (qq, 0)) for j in range(3))
    pp = p_grid(qq, HALF); assert abs(u-u2) < 1e-13
    print(f"q={qq}: u {u:+.4e}, w {w:+.4e}, 4(w-u) {4*(w-u):+.4e}, p2-p1 {pp[1]-pp[0]:+.4e}")
assert abs(4*(w-u)/(pp[1]-pp[0]) - 1) < 0.03   # second star neglected

err = lambda qq, s: U_grid(qq, s) - U_exact
for qq, tol in ((2, None), (4, 0.02), (8, 0.002)):
    assert abs(err(qq, HALF) - (4*err(2*qq, GAM)-err(qq, GAM))/3) < 1e-14
    ratio = err(qq, HALF)/err(qq, GAM)
    assert tol is None or abs(ratio+1/3) < tol
    print(f"q={qq}: error ratio half/Gamma = {ratio:.5f}")
assert abs(p[1] - (4*p_grid(8, GAM)[1]-p_grid(4, GAM)[1])/3) > 1e-3
assert abs(err(8, THIRD)/err(8, GAM)+0.5) < 0.03
print(f"q=8: error ratio third/Gamma = {err(8, THIRD)/err(8, GAM):.5f}")

def U_geom(s, b):
    tj = t*np.exp(-beta*(np.linalg.norm(b, axis=1)-d0)); x = points(q, s)
    h = -(np.exp(2j*np.pi*x @ cells.T)*tj).sum(-1); H = np.zeros((len(x), 2, 2), complex)
    H[:, 0, 0], H[:, 1, 1], H[:, 0, 1], H[:, 1, 0] = Delta, -Delta, h, np.conj(h)
    return 2*np.linalg.eigvalsh(H)[:, 0].mean()
hh = 1e-4
def force(s): return np.array([-(U_geom(s, bonds+hh*e)-U_geom(s, bonds-hh*e))/(2*hh) for e in np.eye(2)])
def stress(s, e):
    db = hh*np.outer(bonds @ e, e)
    return (U_geom(s, bonds+db)-U_geom(s, bonds-db))/(2*hh*area)
e_par = unit[1]; e_perp = np.array([-e_par[1], e_par[0]])
F = force(HALF); aniso = stress(HALF, e_par)-stress(HALF, e_perp)
assert np.allclose(F, -2*beta*t*split*e_par, atol=1e-8)
assert abs(aniso - 2*beta*t*d0*split/area) < 1e-8
for s in (GAM, THIRD):
    assert np.abs(force(s)).max() < 1e-8 and abs(stress(s, e_par)-stress(s, e_perp)) < 1e-8
to_eVA = pc["Hartree energy in eV"][0]/(pc["Bohr radius"][0]*1e10)
print(f"bond 2 unit vector = ({e_par[0]:.4f}, {e_par[1]:.4f})")
print(f"q=4 half: force along bond 2 = {F@e_par:+.4e} Ha/bohr = {F@e_par*to_eVA:+.4f} eV/A")
print(f"q=4 half: stress along {stress(HALF, e_par):.5e}, across {stress(HALF, e_perp):.5e} Ha/bohr^2")
print(f"q=4 half: stress anisotropy = {aniso:+.4e} Ha/bohr^2")

print("equal cost: half q, N, U error (Ha) | Gamma q, N, U error (Ha)")
for qq in (2, 4, 6, 8, 10):
    qg = max(k for k, n in N_gam.items() if n <= N_half[qq])
    eh, eg = err(qq, HALF), err(qg, GAM)
    print(f"  {qq:2d} {N_half[qq]:2d} {eh:+.3e} | {qg:2d} {N_gam[qg]:2d} {eg:+.3e}")
    if qq == 2: assert abs(eh) < abs(eg)
    if qq >= 8: assert abs(eg) < 0.1*abs(eh)
print("all tests passed")
```

Running it gives:

```
t = 0.1 Ha, Delta = 0.1 Ha, a = 5.0 bohr, beta = 1.0 1/bohr
hex C6: matrix [[0, -1], [1, 1]], invariant shifts 1
hex C3: matrix [[-1, -1], [1, 0]], invariant shifts 3
hex C2: matrix [[-1, 0], [0, -1]], invariant shifts 4
square C4: matrix [[0, -1], [1, 0]], invariant shifts 2
6/mmm invariant shifts: [('0', '0', '0'), ('0', '0', '1/2')]
operations kept of 12 (Gamma, half, third): [12, 4, 6]
points in symmetrised half-shifted 4x4 grid: 48
irreducible points q=4, square (Gamma, half): [6, 3]
irreducible points q=4, hex (Gamma, half, third): [4, 6, 5]
first-star sums hex: [6, -2, -3]  square: [4, -4]
d0 = 2.8868 bohr, cell area = 21.6506 bohr^2
exact U = -0.3820129057 Ha, exact bond order = 0.444810
gamma per cell: branch point 1.0613, coefficients 1.0617
theta (rad per cell): branch point 2.2370, coefficients 2.2365
q=4 Gamma: U error -3.2632e-04 Ha, p = 0.447030 0.447030 0.447030
q=4 half: U error +1.1033e-04 Ha, p = 0.445119 0.441918 0.445119
q=4 third: U error +1.8305e-04 Ha, p = 0.443516 0.443516 0.443516
q=4 symmetrised half: p = 0.444052
q=4: u +6.3568e-04, w -9.4341e-05, 4(w-u) -2.9201e-03, p2-p1 -3.2017e-03
q=8: u -5.3772e-06, w +4.0568e-06, 4(w-u) +3.7736e-05, p2-p1 +3.7610e-05
q=2: error ratio half/Gamma = -0.37031
q=4: error ratio half/Gamma = -0.33809
q=8: error ratio half/Gamma = -0.33331
q=8: error ratio third/Gamma = -0.49620
bond 2 unit vector = (-0.8660, 0.5000)
q=4 half: force along bond 2 = +6.4035e-04 Ha/bohr = +0.0329 eV/A
q=4 half: stress along 1.77194e-02, across 1.78048e-02 Ha/bohr^2
q=4 half: stress anisotropy = -8.5380e-05 Ha/bohr^2
equal cost: half q, N, U error (Ha) | Gamma q, N, U error (Ha)
   2  2 -4.357e-03 |  2  2 +1.177e-02
   4  6 +1.103e-04 |  5  5 +6.579e-05
   6 12 +2.310e-07 |  9 12 -1.346e-07
   8 20 -3.879e-07 | 12 19 -5.471e-09
  10 30 +1.382e-08 | 16 30 +1.969e-11
all tests passed
```
